# Capacitance of interdigitated electrodes on a dielectric half-space by conformal mapping: verification in Python

```python
"""
Result under test: an infinite row of thin coplanar fingers (width w, gap g,
pitch p = w + g, neighbours at potential difference V) between vacuum and a
half-space of relative permittivity eps has, per finger and unit length,
    C_f = eps0 (1 + eps) K(k) / K(k'),   k = sin(pi w / 2p), k' = cos(pi w / 2p)
K: complete elliptic integral of the first kind (scipy takes the parameter k^2).
eta = w/p. Inside the solvers lengths are in units of p, potentials in units
of V, and charges per length in units of eps0 V.
"""
from functools import lru_cache
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import ellipk, elliprf, jv

N_HARMONICS = 20000
ODD = 2 * np.arange(N_HARMONICS) + 1
Q = np.pi * ODD                      # wave numbers of the alternating array


def elliptic_ratio(eta):
    m = np.sin(np.pi * eta / 2) ** 2
    return ellipk(m) / ellipk(1 - m)


@lru_cache(maxsize=None)
def basis_transforms(eta, n_basis):
    """Cosine transforms of T_2m(s)/sqrt(1-s^2) charge profiles on a finger."""
    return np.array([(-1) ** m * jv(2 * m, Q * eta / 2) for m in range(n_basis)])


def solve_periodic(eta, eps_below, n_basis=12):
    """Charge coefficients from the two-medium problem, harmonic by harmonic.
    eps_below: permittivity seen by each harmonic. First entry = C_f/eps0."""
    eps_q = eps_below + 0.0 * Q
    b = basis_transforms(eta, n_basis)
    matrix = 2 * (b / (Q * (1 + eps_q))) @ b.T
    # mean contribution of the harmonics beyond the last one kept
    matrix += 2 / (np.pi**3 * eta / 2) / (4 * N_HARMONICS) / (1 + eps_q[-1])
    rhs = np.zeros(n_basis)
    rhs[0] = 0.5
    return np.linalg.solve(matrix, rhs)


def film_on_substrate(h, eps_film, eps_sub, q=Q):
    t = np.tanh(q * h)
    return eps_film * (eps_sub + eps_film * t) / (eps_film + eps_sub * t)


def finite_array(n_fingers, eta, n_cheb=8):
    """Capacitance per length of n_fingers alternating fingers, in units of
    the mean permittivity eps0 (1 + eps)/2, from the logarithmic kernel."""
    a = eta / 2
    theta = (np.arange(n_cheb) + 0.5) * np.pi / n_cheb
    s = np.cos(theta)
    cheb = np.cos(np.outer(theta, np.arange(n_cheb)))
    own = cheb / np.maximum(np.arange(n_cheb), 1)
    own[:, 0] = -np.log(a / 2)
    size = n_fingers * n_cheb
    mat = np.zeros((size + 1, size + 1))
    rhs = np.zeros(size + 1)
    for i in range(n_fingers):
        rows = slice(i * n_cheb, (i + 1) * n_cheb)
        rhs[rows] = 0.5 * (-1) ** i
        for j in range(n_fingers):
            cols = slice(j * n_cheb, (j + 1) * n_cheb)
            if i == j:
                block = own
            else:
                dist = np.abs(i - j + a * (s[:, None] - s[None, :]))
                block = -np.log(dist) @ cheb / n_cheb
            mat[rows, cols] = block / (2 * np.pi)
    mat[:size, size] = 1.0           # free constant of the potential
    mat[size, 0:size:n_cheb] = 1.0   # zero total charge
    charges = np.linalg.solve(mat, rhs)[0:size:n_cheb]
    return charges[::2].sum()


# ---------------- inputs of the worked example ----------------
width, gap, length = 4000.0, 6000.0, 1.0e6        # nm
n_fingers, volt, temp = 50, 10.0, 300.0           # -, V, K
eps = 300.0                                       # rough, cubic SrTiO3
pitch = width + gap
eta = width / pitch
k = np.sin(np.pi * eta / 2)
kp = np.cos(np.pi * eta / 2)
K, Kp = ellipk(k**2), ellipk(kp**2)

# ---------------- tests: capacitance ----------------
worst = 0.0
for e in (0.2, 0.4, 0.5, 0.6, 0.8):
    for perm in (1.0, eps):
        numeric = solve_periodic(e, perm)[0]
        worst = max(worst, abs(numeric / ((1 + perm) * elliptic_ratio(e)) - 1))
assert worst < 5e-5
assert abs(solve_periodic(0.5, eps)[0] / (1 + eps) - 1) < 5e-5
product = solve_periodic(0.4, eps)[0] * solve_periodic(0.6, eps)[0]
assert abs(product / (1 + eps) ** 2 - 1) < 1e-4
narrow = np.pi / (2 * np.log(8 / (np.pi * 0.05)))
assert abs(solve_periodic(0.05, 1.0)[0] / 2 / narrow - 1) < 2e-3

# ---------------- tests: map, potential and field ----------------
def mapped(z):
    s = np.sin(np.pi * z) / k
    return s * elliprf(1 - s**2, 1 - k**2 * s**2, 1.0 + 0j)


assert abs(mapped(eta / 2 + 1e-10j) - K) < 1e-3          # square-root corner
assert abs(mapped(0.5 - 1e-7 + 1e-7j) - (K + 1j * Kp)) < 1e-5
assert abs(mapped(5j) - 1j * Kp) < 1e-5                  # infinite depth

coef = solve_periodic(eta, eps)
harmonics = 2 * coef @ basis_transforms(eta, 12) / (Q * (1 + eps))


def series_potential(x, y):
    return np.sum(harmonics * np.cos(Q * x) * np.exp(-Q * y))


def field(z):
    """Field strength in units of V/p from the conformal map."""
    return np.pi / (2 * Kp * abs(np.sqrt(k**2 - np.sin(np.pi * z) ** 2 + 0j)))


d = 1e-4
for x, y in ((0.10, 0.05), (0.30, 0.02), (0.45, 0.30)):
    phi_map = 0.5 * (1 - mapped(x + 1j * y).imag / Kp)
    assert abs(phi_map - series_potential(x, y)) < 2e-5
    ex = (series_potential(x + d, y) - series_potential(x - d, y)) / (2 * d)
    ey = (series_potential(x, y + d) - series_potential(x, y - d)) / (2 * d)
    assert abs(np.hypot(ex, ey) / field(x + 1j * y) - 1) < 2e-4

half_gap = quad(lambda t: 2 * t * field(eta / 2 + t * t), 0,
                np.sqrt(0.5 - eta / 2))[0]
half_finger = quad(lambda t: 2 * t * field(eta / 2 - t * t), 0,
                   np.sqrt(eta / 2))[0]
assert abs(2 * half_gap - 1) < 1e-6
assert abs(2 * half_finger - coef[0] / (1 + eps)) < 5e-5


def edge_field(r):
    return np.sqrt(np.pi / (2 * k * kp * r)) / (2 * Kp)


r_edge = 10.0                                     # nm from a finger edge
assert abs(edge_field(r_edge / pitch) / field(eta / 2 + r_edge / pitch) - 1) < 0.01

# ---------------- tests: finite array and layered medium ----------------
array_n = finite_array(n_fingers, eta)
increment = finite_array(n_fingers + 2, eta) - array_n
assert abs(increment / (2 * K / Kp) - 1) < 1e-3
equiv = array_n / (2 * K / Kp)                    # device C in units of C_f L
assert (n_fingers - 1) / 2 < equiv < n_fingers / 2

qh, ef, es = 0.7, 300.0, 25.0                     # matching conditions, one harmonic
dn, up = np.exp(-qh), np.exp(qh)
amp = np.linalg.solve([[1, 1, 0], [dn, up, -dn], [ef * dn, -ef * up, -es * dn]],
                      [1, 0, 0])
assert abs(ef * (amp[0] - amp[1]) / film_on_substrate(1.0, ef, es, qh) - 1) < 1e-10

# ---------------- main numbers ----------------
eps0 = sc.epsilon_0
hartree = sc.physical_constants["Hartree energy"][0]
bohr = sc.physical_constants["Bohr radius"][0]
au_cap = sc.e**2 / (hartree * bohr)               # F/m per atomic unit
assert abs(au_cap / (4 * np.pi * eps0) - 1) < 1e-8
cf_au = (1 + eps) / (4 * np.pi) * K / Kp
cf_pf_mm = cf_au * au_cap * 1e9                   # F/m -> pF/mm
c_device = cf_pf_mm * length * 1e-6 * equiv
c_simple = cf_pf_mm * length * 1e-6 * n_fingers / 2
to_mv_cm = volt / (pitch * 1e-9) * 1e-8           # V/p in MV/cm
e_mid = field(0.5) * to_mv_cm
e_edge = edge_field(r_edge / pitch) * to_mv_cm

# ---------------- neglected effects ----------------
curie_weiss_t0, warming = 35.0, 10.0              # K, rough T0
eps_warm = 1 + (eps - 1) * (temp - curie_weiss_t0) / (temp + warming - curie_weiss_t0)
drop_warm = 1 - (1 + eps_warm) / (1 + eps)

c_ref = coef[0]
dead_h, dead_eps = 2.0, 40.0                      # nm, -, rough
c_dead = solve_periodic(eta, film_on_substrate(dead_h / pitch, dead_eps, eps))[0]
air_stack = film_on_substrate(1.0 / pitch, 1.0, eps)
c_air = solve_periodic(eta, air_stack)[0]
assert abs(solve_periodic(eta, air_stack, 20)[0] / c_air - 1) < 5e-3
assert c_air < c_dead < c_ref

metal_t = 100.0                                   # nm
side_walls = 2 * metal_t / gap / c_ref            # plates in air; edge fields roughly double this

film_h, sub_eps = 500.0, 25.0                     # nm, -, rough
c_film = solve_periodic(eta, film_on_substrate(film_h / pitch, eps, sub_eps))[0]
h_one_percent = pitch * brentq(
    lambda h: solve_periodic(eta, film_on_substrate(h, eps, sub_eps))[0] / c_ref - 0.99,
    0.05, 3.0, xtol=1e-5)

beta = 8e9                                        # V m^5/C^3, rough
chi0 = eps0 * (eps - 1)


def saturation(e_mv_cm):
    """Polarization and drop of differential susceptibility at a given field."""
    e_si = e_mv_cm * 1e8
    pol = brentq(lambda p: p / chi0 + beta * p**3 - e_si, 0, chi0 * e_si)
    return pol, 1 - 1 / (1 + 3 * beta * chi0 * pol**2)


p_mid, drop_mid = saturation(e_mid)
p_edge, drop_edge = saturation(e_edge)
e_break = 0.3                                     # MV/cm, rough
r_break = r_edge * (e_edge / e_break) ** 2
barrier = 1.0                                     # eV, rough
tunnel_width = barrier / (e_edge * 1e8) * 1e9     # nm, uniform field; about 120 nm with its decay

# ---------------- output ----------------
print(f"finger width w                     {width:.0f} nm")
print(f"gap g                              {gap:.0f} nm")
print(f"pitch p                            {pitch:.0f} nm")
print(f"finger length L                    {length:.0f} nm")
print(f"number of fingers N                {n_fingers}")
print(f"voltage V                          {volt:.0f} V")
print(f"temperature                        {temp:.0f} K")
print(f"permittivity eps (rough)           {eps:.0f}")
print(f"modulus k                          {k:.5f}")
print(f"complementary modulus k'           {kp:.5f}")
print(f"K(k)                               {K:.5f}")
print(f"K(k')                              {Kp:.5f}")
print(f"ratio K(k)/K(k')                   {K / Kp:.5f}")
print(f"ratio from Fourier-Galerkin        {c_ref / (1 + eps):.5f}")
print(f"ratio from added finger pair       {increment / 2:.5f}")
print(f"largest relative misfit, 10 cases  {worst:.1e}")
print(f"C_f                                {cf_au:.3f} atomic units")
print(f"C_f                                {cf_pf_mm:.4f} pF/mm")
print(f"device C, N L C_f/2                {c_simple:.2f} pF")
print(f"device C, finite array             {c_device:.2f} pF")
print(f"finite array C/(L C_f)             {equiv:.3f}")
print(f"field at gap centre, surface       {e_mid:.5f} MV/cm")
print(f"mean field V/g                     {volt / gap * 10:.5f} MV/cm")
print(f"field {r_edge:.0f} nm from edge             {e_edge:.3f} MV/cm")
print(f"field decay length p/pi            {pitch / np.pi:.0f} nm")
print("--- neglected effects ---")
print(f"array ends: C lower by             {100 * (1 - c_device / c_simple):.2f} %")
print(f"finger tips: order p/L             {100 * pitch / length:.1f} %")
print(f"metal thickness                    {metal_t:.0f} nm")
print(f"side walls (low estimate): C up by {100 * side_walls:.3f} %")
print(f"Curie-Weiss temperature (rough)    {curie_weiss_t0:.0f} K")
print(f"warming by {warming:.0f} K: C lower by        {100 * drop_warm:.1f} %")
print(f"interface layer (rough)            {dead_h:.0f} nm, eps {dead_eps:.0f}")
print(f"interface layer: C lower by        {100 * (1 - c_dead / c_ref):.1f} %")
print(f"1 nm air gap: C lower by           {100 * (1 - c_air / c_ref):.0f} %")
print(f"cubic coefficient beta (rough)     {beta:.0e} V m^5/C^3")
print(f"polarization, gap centre           {100 * p_mid:.3f} uC/cm2")
print(f"susceptibility drop, gap centre    {100 * drop_mid:.3f} %")
print(f"polarization, {r_edge:.0f} nm from edge     {100 * p_edge:.2f} uC/cm2")
print(f"susceptibility drop, same place    {100 * drop_edge:.1f} %")
print(f"breakdown field (rough)            {e_break:.1f} MV/cm")
print(f"exceeded within distance           {r_break:.1f} nm")
print(f"barrier height (rough)             {barrier:.0f} eV")
print(f"tunnel width if field were uniform {tunnel_width:.0f} nm")
print(f"epitaxial film thickness           {film_h:.0f} nm")
print(f"substrate permittivity (rough)     {sub_eps:.0f}")
print(f"film C / half-space formula        {c_film / c_ref:.3f}")
print(f"film thickness for 1 % error       {h_one_percent:.0f} nm")
print("all tests passed")
```

Output:

```
finger width w                     4000 nm
gap g                              6000 nm
pitch p                            10000 nm
finger length L                    1000000 nm
number of fingers N                50
voltage V                          10 V
temperature                        300 K
permittivity eps (rough)           300
modulus k                          0.58779
complementary modulus k'           0.80902
K(k)                               1.74150
K(k')                              2.01327
ratio K(k)/K(k')                   0.86501
ratio from Fourier-Galerkin        0.86501
ratio from added finger pair       0.86497
largest relative misfit, 10 cases  4.3e-10
C_f                                20.719 atomic units
C_f                                2.3054 pF/mm
device C, N L C_f/2                57.63 pF
device C, finite array             57.10 pF
finite array C/(L C_f)             24.769
field at gap centre, surface       0.00964 MV/cm
mean field V/g                     0.01667 MV/cm
field 10 nm from edge             0.143 MV/cm
field decay length p/pi            3183 nm
--- neglected effects ---
array ends: C lower by             0.93 %
finger tips: order p/L             1.0 %
metal thickness                    100 nm
side walls (low estimate): C up by 0.013 %
Curie-Weiss temperature (rough)    35 K
warming by 10 K: C lower by        3.6 %
interface layer (rough)            2 nm, eps 40
interface layer: C lower by        1.1 %
1 nm air gap: C lower by           14 %
cubic coefficient beta (rough)     8e+09 V m^5/C^3
polarization, gap centre           0.255 uC/cm2
susceptibility drop, gap centre    0.041 %
polarization, 10 nm from edge     3.67 uC/cm2
susceptibility drop, same place    7.9 %
breakdown field (rough)            0.3 MV/cm
exceeded within distance           2.3 nm
barrier height (rough)             1 eV
tunnel width if field were uniform 70 nm
epitaxial film thickness           500 nm
substrate permittivity (rough)     25
film C / half-space formula        0.265
film thickness for 1 % error       7979 nm
all tests passed
```
